# Drag on a small polarisable particle in blackbody radiation: verification in Python

```python
"""Blackbody drag on a small polarisable particle.

Result under test: in the particle's rest frame the force is -Gamma*v, with
  Gamma = 1/(3 pi c^5 T) * Integral_0^inf w^5 Im alpha(w) / sinh^2(w/(2T)) dw
w: angular frequency, T: temperature as an energy, c: speed of light,
alpha: electric polarisability (a volume, Gaussian convention), hbar = 1.
General tests use c = T = 1.  The nickel example uses eV and nm, so that
c stands for hbar*c in eV nm and Gamma comes out in units of hbar/nm^2.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq


def gauss(lower, upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (upper - lower)
    return lower + half * (nodes + 1), half * weights


def close(value, target, tolerance):
    return abs(value - target) <= tolerance * abs(target)


def planck(w):
    return 1 / np.expm1(w)


def drag_formula(im_alpha, temperature=1.0, c=1.0):
    x, weight = gauss(0, 60, 600)
    w = x * temperature
    integrand = w**5 * im_alpha(w) / np.sinh(x / 2)**2
    return np.sum(weight * integrand) * temperature / (
        3 * np.pi * c**5 * temperature)


# --- Force on a dipole: two moving opposite charges in two plane waves -----
directions = np.array([[0.0, 0.0, 1.0], [0.6, 0.0, 0.8]])
frequencies = np.array([1.0, 2.0])
amplitudes = np.array([[1.0, 0.5j, 0.0], [0.8j, 0.7, -0.6j]])
responses = np.array([0.3 + 0.2j, -0.4 + 0.5j])
charge = 1.0e4


def wave_fields(position, time):
    electric = np.zeros(3)
    magnetic = np.zeros(3)
    for n, w, e in zip(directions, frequencies, amplitudes):
        phase = np.exp(1j * w * (n @ position - time))
        electric = electric + (e * phase).real
        magnetic = magnetic + (np.cross(n, e) * phase).real
    return electric, magnetic


mean_force = np.zeros(3)
times = np.arange(64) * 2 * np.pi / 64
for time in times:
    phases = np.exp(-1j * frequencies * time)
    dipole = ((responses * phases) @ amplitudes).real
    current = ((-1j * frequencies * responses * phases) @ amplitudes).real
    e_plus, b_plus = wave_fields(dipole / (2 * charge), time)
    e_minus, b_minus = wave_fields(-dipole / (2 * charge), time)
    mean_force += (charge * (e_plus - e_minus)
                   + np.cross(current, (b_plus + b_minus) / 2)) / len(times)
wave_force = sum(0.5 * a.imag * w * n * np.sum(abs(e)**2) for a, w, n, e in
                 zip(responses, frequencies, directions, amplitudes))
assert np.allclose(mean_force, wave_force, rtol=1e-6, atol=1e-7)

# --- Lossless particle: radiated power accounts for all of the extinction --
wavenumber = 0.7
lossless_alpha = 1 / (1 / 1.3 - 2j * wavenumber**3 / 3)
mu, mu_weight = gauss(-1, 1, 60)
scattering = 2 * np.pi * wavenumber**4 * abs(lossless_alpha)**2 * np.sum(
    mu_weight * (1 - mu**2))
assert close(scattering, 4 * np.pi * wavenumber * lossless_alpha.imag, 1e-10)


# --- Photon counting in the laboratory, then Lorentz transformation --------
def laboratory_count(im_alpha, occupation, beta):
    """Absorbed momentum and energy per laboratory time, and rest force."""
    w, w_weight = gauss(0, 60, 600)
    w, cosine = w[:, None], mu[None, :]
    gamma2 = 1 / (1 - beta**2)
    w_rest = np.sqrt(gamma2) * w * (1 - beta * cosine)
    density = w**3 * occupation(w) / (2 * np.pi**2 / 1.0) 
    rate = density * (1 - beta * cosine) * 4 * np.pi * w_rest * im_alpha(w_rest)
    rate = rate * w_weight[:, None] * mu_weight[None, :]
    force, power = np.sum(rate * cosine), np.sum(rate)
    return force, power, gamma2 * (force - beta * power)


def resonance(w):
    return w / ((16 - w**2)**2 + w**2)


def linear_loss(w):
    return w


def narrow_band(w):
    return np.exp(-(w - 4)**2 / 0.5)


small_beta = 1e-3
for model in (resonance, linear_loss, narrow_band):
    rest_force = laboratory_count(model, planck, small_beta)[2]
    assert close(-rest_force / small_beta, drag_formula(model), 3e-4)

# Constant occupation (zero-point field) gives no force even at high speed.
_, vacuum_power, vacuum_force = laboratory_count(
    narrow_band, lambda w: 0.5 + 0 * w, 0.3)
_, thermal_power, thermal_force = laboratory_count(narrow_band, planck, 0.3)
assert abs(vacuum_force) < 1e-8 * vacuum_power
assert abs(thermal_force) > 1e-2 * thermal_power

# Cold absorber with Im alpha proportional to w: laboratory force is halved.
linear_drag = drag_formula(linear_loss)
cold_ratio = -laboratory_count(
    linear_loss, planck, small_beta)[0] / (small_beta * linear_drag)
assert close(cold_ratio, 0.5, 3e-4)
fast_ratio = -laboratory_count(linear_loss, planck, 0.1)[2] / (
    0.1 * linear_drag)
assert 1e-4 < abs(fast_ratio - 1) < 0.3

# --- Photon kicks: momentum diffusion against drag (Einstein relation) -----
w, w_weight = gauss(0, 60, 600)
field_n = planck(w)
particle_n = planck(w)
event_rate = (4 * np.pi * w * resonance(w) * w**2 / np.pi**2
              * (field_n * (particle_n + 1) + (field_n + 1) * particle_n))
mean_cos2 = np.sum(mu_weight * mu**2) / 2
diffusion = np.sum(w_weight * event_rate * w**2 * mean_cos2)
counted_drag = -laboratory_count(resonance, planck, small_beta)[2] / small_beta
assert close(diffusion, 2 * counted_drag, 3e-4)

# --- Closed form for Im alpha = a*w ----------------------------------------
weight_integral = np.sum(w_weight * w**6 / np.sinh(w / 2)**2)
assert close(weight_integral, 64 * np.pi**6 / 21, 1e-9)
assert close(linear_drag, 64 * np.pi**5 / 63, 1e-9)

# --- Nickel nanosphere: rough typical parameters ---------------------------
hbar_c = const.hbar * const.c / const.e * 1e9          # eV nm
boltzmann = const.k / const.e                          # eV/K
radius = 2.0                                           # nm
temperature_K = 300.0
thermal = boltzmann * temperature_K                    # eV
plasma = 5.0                                           # eV
bulk_damping = 0.05                                    # eV
fermi_speed = 3e5                                      # m/s
surface_damping = const.hbar / const.e * fermi_speed / (radius * 1e-9)
damping = bulk_damping + surface_damping
density_kg = 8900.0                                    # kg/m^3
to_si = const.hbar * 1e18                              # hbar/nm^2 -> kg/s


def permittivity(w, loss=damping, band=0.0):
    # The trial interband band sits at 1 eV and is 2 eV wide.
    return (1 - plasma**2 / (w**2 + 1j * w * loss)
            + band / (1 - w**2 - 2j * w))


def electric_loss(w, **options):
    eps = permittivity(w, **options)
    return radius**3 * ((eps - 1) / (eps + 2)).imag


def magnetic_loss(w):
    return radius**5 * (w / hbar_c)**2 * permittivity(w).imag / 30


drag = drag_formula(electric_loss, thermal, hbar_c)
magnetic_drag = drag_formula(magnetic_loss, thermal, hbar_c)
band_drag = drag_formula(lambda w: electric_loss(w, band=36.0), thermal, hbar_c)
bulk_drag = drag_formula(
    lambda w: electric_loss(w, loss=bulk_damping), thermal, hbar_c)
hot_drag = drag_formula(electric_loss, 2 * thermal, hbar_c)
slope = 3 * radius**3 * damping / plasma**2            # nm^3/eV
closed_drag = 64 * np.pi**5 * slope * thermal**6 / (63 * hbar_c**5)
assert close(drag, closed_drag, 0.02)   # Drude corrections of order (w/plasma)^2

# Full Mie dipole coefficients against the two small-sphere responses.
mp.mp.dps = 40


def mie_losses(w):
    x = mp.mpf(float(w)) * radius / hbar_c
    index = mp.sqrt(mp.mpc(complex(permittivity(float(w)))))
    y = index * x

    def psi(z):
        return mp.sin(z) / z - mp.cos(z)

    def dpsi(z):
        return mp.cos(z) / z - mp.sin(z) / z**2 + mp.sin(z)

    xi = -mp.exp(1j * x) * (1 + 1j / x)
    dxi = mp.exp(1j * x) * (-1j + 1 / x + 1j / x**2)
    a1 = ((index * psi(y) * dpsi(x) - psi(x) * dpsi(y))
          / (index * psi(y) * dxi - xi * dpsi(y)))
    b1 = ((psi(y) * dpsi(x) - index * psi(x) * dpsi(y))
          / (psi(y) * dxi - index * xi * dpsi(y)))
    scale = 3 * radius**3 / (2 * x**3)
    return float(scale * a1.real), float(scale * b1.real)


for energy in thermal * np.array([1.0, 3.0, 6.0, 10.0, 15.0]):
    mie_electric, mie_magnetic = mie_losses(energy)
    assert close(electric_loss(energy), mie_electric, 5e-3)
    assert close(magnetic_loss(energy), mie_magnetic, 5e-3)

# Radius at which magnetic and electric drag would be equal, extrapolated with
# the small-sphere formulas (ratio proportional to radius^2), damping held fixed.
equal_radius = radius * np.sqrt(drag / magnetic_drag)

# Peak of the drag spectrum.
peak_x = brentq(lambda x: x - 6 * np.tanh(x / 2), 3, 9)
grid = np.linspace(0.5, 15, 20001)
spectrum = (grid * thermal)**5 * electric_loss(
    grid * thermal) / np.sinh(grid / 2)**2
assert close(grid[np.argmax(spectrum)], peak_x, 0.02)
peak_energy = peak_x * thermal
peak_eps = permittivity(peak_energy)

# --- Residual gas: specular sphere in a dilute gas -------------------------
impact, impact_weight = gauss(0, 1, 60)
deflection = np.pi - 2 * np.arcsin(impact)
momentum_section = np.sum(
    impact_weight * 2 * np.pi * impact * (1 - np.cos(deflection)))
speed, speed_weight = gauss(0, 12, 200)
g, cosine = speed[:, None], mu[None, :]
drift = 1e-3
maxwell = np.exp(-(g**2 + 2 * g * drift * cosine + drift**2) / 2) / (
    2 * np.pi)**1.5
gas_force = momentum_section * np.sum(
    speed_weight[:, None] * mu_weight * 2 * np.pi * g**4 * cosine * maxwell)
assert close(-gas_force / drift, 4 * np.pi / 3 * np.sqrt(8 / np.pi), 1e-5)

pressure_torr = 1e-11
gas_mass = 2.016 * const.atomic_mass
kT_joule = const.k * temperature_K
gas_number = pressure_torr * const.torr / kT_joule
gas_mean_speed = np.sqrt(8 * kT_joule / (np.pi * gas_mass))
gas_drag = (4 * np.pi / 3 * (radius * 1e-9)**2
            * gas_number * gas_mass * gas_mean_speed)
drag_si = drag * to_si
equal_pressure = pressure_torr * drag_si / gas_drag

mass = density_kg * 4 * np.pi / 3 * (radius * 1e-9)**3
atoms = mass / (58.69 * const.atomic_mass)
states_per_atom = 3.0                                  # per eV, rough
level_spacing = 1 / (states_per_atom * atoms)
thermal_speed = np.sqrt(3 * kT_joule / mass)
assert magnetic_drag < 0.1 * drag
assert level_spacing < 0.1 * thermal
assert thermal_speed < 1e-6 * const.c

print("RESULTS FOR IM ALPHA PROPORTIONAL TO FREQUENCY")
print(f"integral of x^6/sinh^2(x/2): {weight_integral:.4f}")
print(f"cold particle, lab force / rest-frame force: {cold_ratio:.4f}")
print(f"exact / linear rest-frame force at v = 0.1 c: {fast_ratio:.4f}")
print("NICKEL NANOSPHERE, ROUGH INPUTS")
print(f"radius: {radius:.1f} nm")
print(f"temperature: {temperature_K:.0f} K")
print(f"thermal energy kB T: {thermal:.5f} eV")
print(f"plasma energy: {plasma:.1f} eV")
print(f"bulk damping: {bulk_damping:.3f} eV")
print(f"Fermi speed: {fermi_speed:.1e} m/s")
print(f"surface damping: {surface_damping:.4f} eV")
print(f"total damping: {damping:.4f} eV")
print(f"mass density: {density_kg:.0f} kg/m^3")
print("RESPONSE AND DRAG")
print(f"spectral peak, photon energy / kB T: {peak_x:.4f}")
print(f"spectral peak, photon energy: {peak_energy:.4f} eV")
print(f"permittivity at peak, real part: {peak_eps.real:.1f}")
print(f"permittivity at peak, imaginary part: {peak_eps.imag:.1f}")
print(f"Im alpha at peak: {electric_loss(peak_energy):.5f} nm^3")
print(f"low-frequency slope of Im alpha: {slope:.5f} nm^3/eV")
print(f"drag coefficient, full Drude: {drag_si:.4e} kg/s")
print(f"drag coefficient, T^6 formula: {closed_drag * to_si:.4e} kg/s")
print(f"particle mass: {mass:.4e} kg")
print(f"velocity decay time: {mass / drag_si / const.year:.3e} years")
print(f"drag at 600 K / drag at 300 K: {hot_drag / drag:.2f}")
print("EFFECTS LEFT OUT")
print(f"magnetic-dipole drag / electric drag: {magnetic_drag / drag:.4f}")
print(f"radius of equal drags, small-sphere extrapolation, damping fixed: {equal_radius:.1f} nm")
print(f"drag with trial interband band / drag: {band_drag / drag:.4f}")
print(f"drag with bulk damping only / drag: {bulk_drag / drag:.4f}")
print(f"number of atoms: {atoms:.0f}")
print(f"assumed density of states: {states_per_atom:.1f} per eV per atom")
print(f"electronic level spacing: {level_spacing:.2e} eV")
print(f"thermal speed of particle: {thermal_speed:.2f} m/s")
print(f"hydrogen pressure: {pressure_torr:.0e} Torr")
print(f"hydrogen gas drag coefficient: {gas_drag:.3e} kg/s")
print(f"gas drag / radiation drag: {gas_drag / drag_si:.2e}")
print(f"pressure of equal drags: {equal_pressure:.2e} Torr")
print("all tests passed")
```

It prints:

```
RESULTS FOR IM ALPHA PROPORTIONAL TO FREQUENCY
integral of x^6/sinh^2(x/2): 2929.9480
cold particle, lab force / rest-frame force: 0.5000
exact / linear rest-frame force at v = 0.1 c: 1.0264
NICKEL NANOSPHERE, ROUGH INPUTS
radius: 2.0 nm
temperature: 300 K
thermal energy kB T: 0.02585 eV
plasma energy: 5.0 eV
bulk damping: 0.050 eV
Fermi speed: 3.0e+05 m/s
surface damping: 0.0987 eV
total damping: 0.1487 eV
mass density: 8900 kg/m^3
RESPONSE AND DRAG
spectral peak, photon energy / kB T: 5.9694
spectral peak, photon energy: 0.1543 eV
permittivity at peak, real part: -543.2
permittivity at peak, imaginary part: 524.5
Im alpha at peak: 0.02216 nm^3
low-frequency slope of Im alpha: 0.14278 nm^3/eV
drag coefficient, full Drude: 4.7124e-36 kg/s
drag coefficient, T^6 formula: 4.6706e-36 kg/s
particle mass: 2.9824e-22 kg
velocity decay time: 2.007e+06 years
drag at 600 K / drag at 300 K: 65.78
EFFECTS LEFT OUT
magnetic-dipole drag / electric drag: 0.0143
radius of equal drags, small-sphere extrapolation, damping fixed: 16.7 nm
drag with trial interband band / drag: 1.1170
drag with bulk damping only / drag: 0.3362
number of atoms: 3060
assumed density of states: 3.0 per eV per atom
electronic level spacing: 1.09e-04 eV
thermal speed of particle: 6.45 m/s
hydrogen pressure: 1e-11 Torr
hydrogen gas drag coefficient: 3.205e-29 kg/s
gas drag / radiation drag: 6.80e+06
pressure of equal drags: 1.47e-18 Torr
all tests passed
```
